**Numerical test of the energy-weighted oscillator-strength sum**

The program tests Σ EₙFₙ(Q) = Q + (4/3)⟨T⟩ for one electron in a spherical bound state. Here Eₙ is the excitation energy, Fₙ the generalized oscillator strength, Q the recoil energy of a free electron at rest, and ⟨T⟩ the mean kinetic energy in the initial state. It diagonalizes radial Hamiltonians for hydrogen and a screened potential, and asserts that the summed spectra agree with the formula to within 0.2% at Q = 1, 10 and 100 eV. For hydrogen at 10 eV the output shows 28.140 eV from the spectrum and 28.141 eV from the formula. Symbolic calculations assert that the law holds for hydrogen 1s, fails for 2p with m = 0 when the momentum transfer is along the z axis, and is recovered in the average over the three 2p states. A classical orbit integral tests the free-electron cross section. For a 2 MeV proton crossing 10¹⁸ free hydrogen atoms per cm², with recoils from 10 to 100 eV, the rms energy spread is 88.9 eV, against 73.5 eV for electrons at rest. The program also estimates the part of the variance removed by the kinematic limit, 0.8%, and asserts that two bases agree on it to within 10% of its value.

## Program and output

```python
"""
Result under test, for one electron in a spherical bound state:
    sum_n E_n F_n(Q) = Q + (4/3) <T>
E_n  : excitation energy from the initial state
F_n  : generalized oscillator strength, (E_n/Q) |<n|exp(i q.r)|0>|^2
Q    : recoil energy of a free electron at rest, hbar^2 q^2 / (2 m)
<T>  : mean kinetic energy of the electron in the initial state
The sum includes the continuum, represented here by square-integrable
eigenstates of the radial Hamiltonian in a Laguerre basis.
Internal units are Hartree atomic units; printed energies are in eV.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import spherical_jn
from pyscf import gto

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
ALPHA = const.fine_structure
NODES, WEIGHTS = np.polynomial.legendre.leggauss(1200)
X_GRID = 260.0 * (NODES + 1.0)
X_WEIGHT = 260.0 * WEIGHTS


def solve_atom(potential, scale, n_basis=60, l_max=24):
    """Diagonalize the radial Hamiltonian for l = 0 ... l_max."""
    r = X_GRID / scale
    w = X_WEIGHT / scale
    k = np.arange(n_basis)
    atom = {"r": r, "w": w, "levels": []}
    for l in range(l_max + 1):
        a = 2 * l + 1
        diagonal = 2.0 * k + a + 1
        off = -np.sqrt((k + 1.0) * (k + a + 1.0))
        basis = np.zeros((n_basis, len(r)))
        basis[0] = np.exp((l + 1) * np.log(X_GRID) - X_GRID / 2
                          - 0.5 * math.lgamma(a + 1))
        for j in range(n_basis - 1):
            following = (X_GRID - diagonal[j]) * basis[j]
            if j > 0:
                following = following - off[j - 1] * basis[j - 1]
            basis[j + 1] = following / off[j]
        overlap = (basis * w) @ basis.T
        # each basis function solves a Coulomb problem of its own charge
        kinetic = np.diag(scale * (k + l + 1) / 2) - scale**2 / 8 * overlap
        hamiltonian = kinetic + (basis * (w * potential(r))) @ basis.T
        energies, vectors = eigh(hamiltonian, overlap)
        waves = vectors.T @ basis
        if l == 0:
            ground = vectors[:, 0]
            atom["E0"] = energies[0]
            atom["T"] = ground @ kinetic @ ground
            atom["u0"] = waves[0]
        atom["levels"].append((energies, waves))
    return atom


def transitions(atom, q):
    """Excitation energies and squared matrix elements for each l."""
    result = []
    for l, (energies, waves) in enumerate(atom["levels"]):
        source = atom["w"] * spherical_jn(l, q * atom["r"]) * atom["u0"]
        result.append((energies - atom["E0"],
                       (2 * l + 1) * (waves @ source)**2))
    return result


def strength_sums(atom, recoil):
    parts = transitions(atom, math.sqrt(2 * recoil))
    plain = sum(np.sum(e * p) for e, p in parts) / recoil
    weighted = sum(np.sum(e**2 * p) for e, p in parts) / recoil
    return plain, weighted


def unreachable_part(atom, recoil, speed):
    """Part of the energy-weighted sum above E = hbar q v."""
    q = math.sqrt(2 * recoil)
    total = 0.0
    for energy, probability in transitions(atom, q):
        keep = energy > 1e-6
        e = energy[keep]
        weight = e**2 * probability[keep] / recoil
        above = np.cumsum(weight[::-1])[::-1] - weight / 2
        above = np.maximum(above, 1e-250)
        total += math.exp(np.interp(math.log(q * speed),
                                    np.log(e), np.log(above)))
    return total


# Both sums from explicit spectra, for a Coulomb and a screened atom
hydrogen = solve_atom(lambda r: -1 / r, 2.0)
hydrogen_check = solve_atom(lambda r: -1 / r, 3.0)
screened = solve_atom(lambda r: -2 * np.exp(-r / 2) / r, 4.0)
assert abs(hydrogen["E0"] + 0.5) < 1e-8
assert abs(hydrogen["T"] - 0.5) < 1e-8
recoils_ev = [1.0, 10.0, 100.0]
tables = {}
for name, atom in (("hydrogen", hydrogen), ("screened", screened)):
    tables[name] = []
    for recoil_ev in recoils_ev:
        Q = recoil_ev / HARTREE
        plain, weighted = strength_sums(atom, Q)
        predicted = Q + 4 * atom["T"] / 3
        # the finite basis truncates the slow high-energy tail
        assert abs(plain - 1) < 1e-3
        assert abs(weighted / predicted - 1) < 2e-3
        tables[name].append((recoil_ev, plain, weighted, predicted))

# The n = 2 strengths from explicit hydrogen functions
Q10 = 10.0 / HARTREE
q10 = math.sqrt(2 * Q10)


def u_1s(r):
    return 2 * r * math.exp(-r)


def u_2s(r):
    return r * (1 - r / 2) * math.exp(-r / 2) / math.sqrt(2)


def u_2p(r):
    return r**2 * math.exp(-r / 2) / math.sqrt(24)


gap_2 = 0.375
strength_2 = 0.0
for l, wave in ((0, u_2s), (1, u_2p)):
    amplitude = quad(lambda r: wave(r) * spherical_jn(l, q10 * r)
                     * u_1s(r), 0, 60, limit=200)[0]
    strength_2 += (2 * l + 1) * amplitude**2 * gap_2 / Q10
spectrum_10 = transitions(hydrogen, q10)
from_basis = (spectrum_10[0][0][1] * spectrum_10[0][1][1]
              + spectrum_10[1][0][0] * spectrum_10[1][1][0]) / Q10
assert abs(from_basis - strength_2) < 1e-6

# Symbolic norm of (H - E0) exp(i q z) psi, for spherical and other states
r_s, q_s = sp.symbols("r q", positive=True)
c_s = sp.symbols("c", real=True)  # cosine of the polar angle


def symbolic_sum(log_angular, angular_density, power, decay, m, energy):
    log_f = (sp.I * q_s * r_s * c_s + log_angular
             + power * sp.log(r_s) - decay * r_s)
    d_r, d_c = sp.diff(log_f, r_s), sp.diff(log_f, c_s)
    laplacian = (sp.diff(d_r, r_s) + d_r**2 + 2 * d_r / r_s
                 + (1 - c_s**2) * (sp.diff(d_c, c_s) + d_c**2) / r_s**2
                 - 2 * c_s * d_c / r_s**2
                 - sp.Integer(m)**2 / (r_s**2 * (1 - c_s**2)))
    local = sp.expand(-laplacian / 2 - 1 / r_s - energy)
    real, imaginary = local.as_real_imag()
    density = angular_density * r_s**(2 * power + 2)
    square = sp.cancel(sp.together((real**2 + imaginary**2) * density))

    def integral(polynomial):
        over_c = sp.integrate(sp.expand(polynomial), (c_s, -1, 1))
        return sp.integrate(sp.expand(over_c) * sp.exp(-2 * decay * r_s),
                            (r_s, 0, sp.oo))

    return sp.simplify(integral(square) / integral(density) / (q_s**2 / 2))


half, eighth = sp.Rational(1, 2), sp.Rational(1, 8)
sum_1s = symbolic_sum(sp.Integer(0), sp.Integer(1), 0, sp.Integer(1),
                      0, -half)
sum_2p0 = symbolic_sum(sp.log(c_s), c_s**2, 1, half, 0, -eighth)
sum_2p1 = symbolic_sum(sp.log(1 - c_s**2) / 2, 1 - c_s**2, 1, half,
                       1, -eighth)
extra_1s, extra_2p0, extra_2p1 = [
    sp.simplify(s - q_s**2 / 2) for s in (sum_1s, sum_2p0, sum_2p1)]
T_2p = eighth
assert sp.simplify(extra_1s - sp.Rational(4, 3) * half) == 0
assert sp.simplify(extra_2p0 - sp.Rational(4, 3) * T_2p) != 0
assert sp.simplify((extra_2p0 + 2 * extra_2p1) / 3
                   - sp.Rational(4, 3) * T_2p) == 0


# Free-electron cross section from a classical orbit integral.
# Lengths are in e^2/(m v^2); x is energy transfer divided by 2 m v^2.
def transfer_fraction(b):
    root = math.sqrt(1 + b**2)
    u_max = (root - 1) / b**2
    u_other = (root + 1) / b**2
    swept = quad(lambda s: 4 * math.sqrt(u_max)
                 / math.sqrt(u_max * (1 - s**2) + u_other), 0, 1,
                 epsabs=1e-12, epsrel=1e-12)[0]
    return math.sin((math.pi - swept) / 2)**2


for b in (0.7, 2.0, 5.0):
    step = 1e-3 * b
    slope = (transfer_fraction(b + step)
             - transfer_fraction(b - step)) / (2 * step)
    cross_section = 2 * math.pi * b / abs(slope)
    expected = math.pi / transfer_fraction(b)**2
    assert abs(cross_section / expected - 1) < 1e-4

# Energy-loss variance of a proton crossing free hydrogen atoms
proton_mev = 2.0
areal_cm2 = 1e18
Q_low_ev, Q_high_ev = 10.0, 100.0
proton_rest_mev = const.physical_constants[
    "proton mass energy equivalent in MeV"][0]
gamma = 1 + proton_mev / proton_rest_mev
beta = math.sqrt(1 - 1 / gamma**2)
speed = beta / ALPHA
prefactor_ev = (areal_cm2 * BOHR_CM**2 * 2 * math.pi / speed**2) * HARTREE
log_ratio = math.log(Q_high_ev / Q_low_ev)
T_ev = hydrogen["T"] * HARTREE
variance_rest = prefactor_ev * (Q_high_ev - Q_low_ev)
variance_motion = prefactor_ev * 4 * T_ev / 3 * log_ratio
variance = variance_rest + variance_motion
points, point_weights = np.polynomial.legendre.leggauss(12)
direct = 0.0
missing = 0.0
missing_check = 0.0
for point, weight in zip(points, point_weights):
    Q = Q_low_ev / HARTREE * math.exp(log_ratio * (point + 1) / 2)
    measure = weight * log_ratio / 2 * prefactor_ev * HARTREE
    direct += measure * strength_sums(hydrogen, Q)[1]
    missing += measure * unreachable_part(hydrogen, Q, speed)
    missing_check += measure * unreachable_part(hydrogen_check, Q, speed)
assert abs(direct / variance - 1) < 2e-3
# the tail is interpolated between discrete continuum states
assert abs(missing / missing_check - 1) < 0.10
cut_10 = unreachable_part(hydrogen, Q10, speed) / (Q10 + 4 * 0.5 / 3)

# Kinetic energy per electron in molecular hydrogen, restricted Hartree-Fock
bond_angstrom = 0.74
molecule = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, bond_angstrom)]],
                 basis="cc-pvtz", verbose=0)
overlap = molecule.intor("int1e_ovlp")
kinetic = molecule.intor("int1e_kin")
core = kinetic + molecule.intor("int1e_nuc")
repulsion = molecule.intor("int2e").reshape((len(core),) * 4)
fock = core
old_energy = 0.0
for cycle in range(100):
    orbital = eigh(fock, overlap)[1][:, 0]
    density = np.outer(orbital, orbital)
    coulomb = np.einsum("ijkl,kl->ij", repulsion, density)
    fock = core + coulomb
    energy = (np.sum(density * (core + fock)) + molecule.energy_nuc())
    change = abs(energy - old_energy)
    old_energy = energy
    if change < 1e-11:
        break
assert change < 1e-9
T_molecule = orbital @ kinetic @ orbital
# near its equilibrium bond length the molecule nearly obeys the virial law
assert abs(-energy / (2 * T_molecule) - 1) < 0.03

print("SUM RULE, HYDROGEN 1s")
print(f"mean kinetic energy <T> = {T_ev:.4f} eV")
print(f"(4/3)<T> = {4 * T_ev / 3:.4f} eV")
for recoil_ev, plain, weighted, predicted in tables["hydrogen"]:
    print(f"Q = {recoil_ev:.0f} eV: sum F = {plain:.5f} (no unit)")
    print(f"  sum E F, spectrum = {weighted * HARTREE:.3f} eV; "
          f"Q+(4/3)<T> = {predicted * HARTREE:.3f} eV")
print(f"n=2 excitation energy = {gap_2 * HARTREE:.4f} eV")
print(f"n=2 strength F at Q=10 eV = {strength_2:.5f} (no unit)")
print(f"n=2 part of sum E F at Q=10 eV = "
      f"{strength_2 * gap_2 * HARTREE:.4f} eV")
print("SCREENED ATOM, V = -2 exp(-r/2)/r in atomic units")
print(f"ground energy = {screened['E0'] * HARTREE:.3f} eV; "
      f"<T> = {screened['T'] * HARTREE:.3f} eV")
for recoil_ev, plain, weighted, predicted in tables["screened"]:
    print(f"Q = {recoil_ev:.0f} eV: sum E F = {weighted * HARTREE:.3f} eV; "
          f"formula = {predicted * HARTREE:.3f} eV")
print("NON-SPHERICAL TEST, HYDROGEN 2p, q along z")
print(f"sum E F - Q, m=0: {float(extra_2p0) * HARTREE:.4f} eV")
print(f"sum E F - Q, m=+1 or -1: {float(extra_2p1) * HARTREE:.4f} eV")
print(f"(4/3)<T> for 2p = {float(4 * T_2p / 3) * HARTREE:.4f} eV")
print("PROTON CROSSING FREE HYDROGEN ATOMS")
print(f"proton energy = {proton_mev:.1f} MeV; v/c = {beta:.5f}")
print(f"m v^2 of an electron = {speed**2 * HARTREE:.1f} eV")
print(f"areal density = {areal_cm2:.1e} atoms/cm2")
print(f"Q range = {Q_low_ev:.0f} to {Q_high_ev:.0f} eV")
print(f"variance prefactor = {prefactor_ev:.3f} eV")
print(f"variance, electrons at rest = {variance_rest:.1f} eV^2")
print(f"variance added by electron motion = {variance_motion:.1f} eV^2")
print(f"total variance, formula = {variance:.1f} eV^2")
print(f"total variance, summed spectrum = {direct:.1f} eV^2")
print(f"rms spread, electrons at rest = {math.sqrt(variance_rest):.2f} eV")
print(f"rms spread, formula = {math.sqrt(variance):.2f} eV")
print("NEGLECTED EFFECTS")
print(f"largest E at Q=10 eV, hbar q v = {q10 * speed * HARTREE:.1f} eV")
print(f"sum E F beyond that energy = {100 * cut_10:.1f} percent")
print(f"variance lost to this cutoff = {100 * missing / variance:.1f} percent")
print(f"Born parameter e^2/(hbar v) = {1 / speed:.3f} (no unit)")
print(f"projectile (v/c)^2 = {100 * beta**2:.2f} percent")
print(f"bound electron <T>/(m c^2) = {hydrogen['T'] * ALPHA**2:.2e} (no unit)")
print(f"electron/proton mass ratio = {const.m_e / const.m_p:.2e} (no unit)")
print(f"H2 bond length used = {bond_angstrom:.2f} angstrom")
print(f"H2 <T> per electron, RHF/cc-pVTZ = {T_molecule * HARTREE:.2f} eV")
print(f"change from free atom, RHF/cc-pVTZ = "
      f"{100 * (T_molecule / hydrogen['T'] - 1):.1f} percent")
print("no test failed")
```

Printed output:

```
SUM RULE, HYDROGEN 1s
mean kinetic energy <T> = 13.6057 eV
(4/3)<T> = 18.1409 eV
Q = 1 eV: sum F = 1.00000 (no unit)
  sum E F, spectrum = 19.140 eV; Q+(4/3)<T> = 19.141 eV
Q = 10 eV: sum F = 1.00000 (no unit)
  sum E F, spectrum = 28.140 eV; Q+(4/3)<T> = 28.141 eV
Q = 100 eV: sum F = 1.00000 (no unit)
  sum E F, spectrum = 118.140 eV; Q+(4/3)<T> = 118.141 eV
n=2 excitation energy = 10.2043 eV
n=2 strength F at Q=10 eV = 0.10127 (no unit)
n=2 part of sum E F at Q=10 eV = 1.0334 eV
SCREENED ATOM, V = -2 exp(-r/2)/r in atomic units
ground energy = -31.665 eV; <T> = 50.474 eV
Q = 1 eV: sum E F = 68.297 eV; formula = 68.299 eV
Q = 10 eV: sum E F = 77.297 eV; formula = 77.299 eV
Q = 100 eV: sum E F = 167.297 eV; formula = 167.299 eV
NON-SPHERICAL TEST, HYDROGEN 2p, q along z
sum E F - Q, m=0: 8.1634 eV
sum E F - Q, m=+1 or -1: 2.7211 eV
(4/3)<T> for 2p = 4.5352 eV
PROTON CROSSING FREE HYDROGEN ATOMS
proton energy = 2.0 MeV; v/c = 0.06519
m v^2 of an electron = 2171.5 eV
areal density = 1.0e+18 atoms/cm2
Q range = 10 to 100 eV
variance prefactor = 59.996 eV
variance, electrons at rest = 5399.6 eV^2
variance added by electron motion = 2506.1 eV^2
total variance, formula = 7905.7 eV^2
total variance, summed spectrum = 7905.6 eV^2
rms spread, electrons at rest = 73.48 eV
rms spread, formula = 88.91 eV
NEGLECTED EFFECTS
largest E at Q=10 eV, hbar q v = 208.4 eV
sum E F beyond that energy = 2.7 percent
variance lost to this cutoff = 0.8 percent
Born parameter e^2/(hbar v) = 0.112 (no unit)
projectile (v/c)^2 = 0.42 percent
bound electron <T>/(m c^2) = 2.66e-05 (no unit)
electron/proton mass ratio = 5.45e-04 (no unit)
H2 bond length used = 0.74 angstrom
H2 <T> per electron, RHF/cc-pVTZ = 15.29 eV
change from free atom, RHF/cc-pVTZ = 12.4 percent
no test failed
```
